**Two-band model of the silicon conduction bands near X**

The program tests the result Δ = 2ħ²k0²/m_l for the vertical separation of the two lowest conduction bands at the minimum, where k0 is the distance of the minimum from X and m_l the longitudinal mass. It diagonalizes the two-band matrix, finds the slope P at X from the demand that the minimum lies at k0, and asserts that the gap, the curvature and the height of X agree with the formulas. For m_l = 0.916 m0 and a minimum 15 percent from X, the output gives Δ = 0.501 eV. Further assertions cover a shear coupling δ, which moves the minimum but leaves the separation there unchanged, and the thermal share of the upper band, 9.3 × 10⁻⁴ at 300 K. A local empirical pseudopotential calculation without spin-orbit coupling is used to assert the degeneracy at X, the slope from the momentum matrix, and the smooth continuation of the lower band into the upper one. Its own separation is 0.527 eV, and the two-band formula fed with its minimum and mass falls 5 percent below that; the assertion allows 20 percent for the omitted higher powers of k. Enlarging the plane-wave set from 126 to 254 shifts the separation by −0.4 meV.

## Verification by program

```python
"""Two-band model of the silicon conduction bands near X.

Result under test: bands E = hbar^2 k^2/(2 ml) +- P |k| touching at X, with
minima at |k| = k0, are separated at a minimum by
    Delta = 2 hbar^2 k0^2 / ml.
k: wavevector from X along the axis Gamma-X; ml: longitudinal mass;
P: slope of the bands at X; a: lattice constant; delta: shear coupling.
A local empirical pseudopotential calculation (plane waves, no spin-orbit
coupling) tests the symmetry claims and sizes the neglected powers of k.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

# ---------- inputs (nm, eV, K) ----------
lattice = 0.5431
mass_l = 0.916
fraction = 0.15
temperature = 300.0
shear = 0.05
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
kT = const.k * temperature / const.e
gamma_x = 2 * np.pi / lattice
k0 = fraction * gamma_x

# ---------- derived formulas ----------
def separation(frac):
    return 2 * hbar2_over_m0 * (frac * gamma_x)**2 / mass_l

gap = separation(fraction)
slope = hbar2_over_m0 * k0 / mass_l
fraction_for_half_ev = np.sqrt(0.5 * mass_l / (2 * hbar2_over_m0)) / gamma_x

# ---------- two-band matrix, diagonalized numerically ----------
sigma_y = np.array([[0, -1j], [1j, 0]])
sigma_z = np.diag([1.0, -1.0])

def two_bands(k, p, delta=0.0):
    h = (hbar2_over_m0 * k**2 / (2 * mass_l) * np.eye(2)
         + p * k * sigma_y + delta * sigma_z)
    return np.linalg.eigvalsh(h)

def find_minimum(p, delta=0.0):
    return minimize_scalar(lambda k: two_bands(k, p, delta)[0],
                           bounds=(0.05 * k0, 3 * k0), method="bounded",
                           options={"xatol": 1e-9}).x

# The slope is found only from the demand that the minimum lies at k0.
slope_num = brentq(lambda p: find_minimum(p) - k0, 0.5 * slope, 2 * slope,
                   xtol=1e-10)
levels = two_bands(k0, slope_num)
gap_num = levels[1] - levels[0]
assert abs(slope_num / slope - 1) < 1e-5
assert abs(gap_num / gap - 1) < 1e-5
step = 0.01
curvature = (two_bands(k0 + step, slope_num)[0] - 2 * levels[0]
             + two_bands(k0 - step, slope_num)[0]) / step**2
mass_num = hbar2_over_m0 / curvature
assert abs(mass_num / mass_l - 1) < 1e-5
x_height = two_bands(0.0, slope_num)[0] - levels[0]
assert abs(x_height - gap / 4) < 1e-5

# ---------- shear coupling: separation at the moved minimum ----------
k_shear = find_minimum(slope, shear)
levels_shear = two_bands(k_shear, slope, shear)
gap_shear = levels_shear[1] - levels_shear[0]
drop_shear = two_bands(k0, slope)[0] - levels_shear[0]
assert abs(gap_shear - gap) < 1e-5
assert abs(k_shear / k0 - np.sqrt(1 - 4 * shear**2 / gap**2)) < 1e-5
assert abs(drop_shear - shear**2 / gap) < 1e-7

# ---------- thermal share of the upper band ----------
k_grid = np.linspace(-8, 8, 8001)
bands_grid = np.array([two_bands(k, slope) for k in k_grid])
weights = np.exp(-(bands_grid - bands_grid.min()) / kT).sum(axis=0)
upper_share = weights[1] / weights.sum()
share_formula = 0.5 * erfc(np.sqrt(gap / (4 * kT)))
assert abs(upper_share / share_formula - 1) < 1e-3

# ---------- empirical pseudopotential bands ----------
rydberg_ev = const.value("Rydberg constant times hc in eV")
form_factor = {3: -0.21 * rydberg_ev, 8: 0.04 * rydberg_ev,
               11: 0.08 * rydberg_ev}
kinetic_unit = hbar2_over_m0 * gamma_x**2 / 2

class Pseudopotential:
    """Fixed plane-wave set centred on X; wavevectors in units of 2 pi/a."""
    def __init__(self, cutoff):
        r = range(-8, 9)
        g = np.array([(i, j, l) for i in r for j in r for l in r
                      if i % 2 == j % 2 == l % 2])
        waves = g + np.array([0, 0, 1])
        keep = (waves**2).sum(axis=1) <= cutoff
        g = g[keep]
        self.waves = waves[keep].astype(float)
        diff = g[:, None, :] - g[None, :, :]
        square = (diff**2).sum(axis=2)
        structure = np.cos(np.pi / 4 * diff.sum(axis=2))
        self.potential = np.zeros(square.shape)
        for g2, value in form_factor.items():
            self.potential += np.where(square == g2, value * structure, 0.0)

    def matrix(self, shift):
        kinetic = ((self.waves + np.array(shift))**2).sum(axis=1)
        return self.potential + np.diag(kinetic_unit * kinetic)

    def conduction(self, shift):
        return np.linalg.eigvalsh(self.matrix(shift))[4:6]

    def on_axis(self, distance):
        return self.conduction((0.0, 0.0, -distance))

    def valley(self):
        d = minimize_scalar(lambda x: self.on_axis(x)[0], bounds=(0.03, 0.35),
                            method="bounded", options={"xatol": 1e-7}).x
        e = self.on_axis(d)
        h = 0.01
        second = (self.on_axis(d + h)[0] - 2 * e[0]
                  + self.on_axis(d - h)[0]) / h**2
        return d, 2 * kinetic_unit / second, e[1] - e[0]

crystal = Pseudopotential(25)
larger = Pseudopotential(40)
d_min, mass_pp, gap_pp = crystal.valley()
gap_larger = larger.valley()[2]
cutoff_shift = gap_larger - gap_pp
assert abs(cutoff_shift) < 0.01

# Degeneracy at X, and slope from the momentum matrix in that pair.
energies_x, states_x = np.linalg.eigh(crystal.matrix((0, 0, 0)))
x_splitting = energies_x[5] - energies_x[4]
assert abs(x_splitting) < 1e-8
pair = states_x[:, 4:6]
momentum = np.linalg.eigvalsh(pair.T @ (crystal.waves[:, 2:3] * pair))
assert abs(momentum.sum()) < 1e-8
slope_matrix = 2 * kinetic_unit * momentum[1]
near = crystal.on_axis(0.001)
slope_difference = (near[1] - near[0]) / 0.002
assert abs(slope_matrix / slope_difference - 1) < 1e-3

# The lower band, continued smoothly through X, must become the upper band.
nodes = np.linspace(0.0, 0.20, 5)
polynomial = np.polyfit(nodes, [crystal.on_axis(x)[0] for x in nodes], 4)
continued = np.polyval(polynomial, -0.05)
beyond = crystal.on_axis(0.05)
continuation_error = continued - beyond[1]
assert abs(continuation_error) < 5e-3
assert abs(continued - beyond[0]) > 0.05

# Two-band formula fed with the pseudopotential's own minimum and mass.
# The tolerance allows for the cubic and higher terms that it omits.
gap_from_formula = 2 * hbar2_over_m0 * (d_min * gamma_x)**2 / mass_pp
formula_error = gap_from_formula / gap_pp - 1
assert abs(formula_error) < 0.2

# Transverse coupling: half splitting over mean rise along kx = ky at X.
side = 0.02
e_side = crystal.conduction((side, side, 0.0))
coupling_ratio = ((e_side[1] - e_side[0]) / 2) / (e_side.mean() - energies_x[4])
thermal_coupling = coupling_ratio * kT
assert 0 < thermal_coupling < gap / 2

# ---------- output ----------
print("TWO-BAND MODEL")
print(f"lattice constant a = {lattice:.4f} nm")
print(f"longitudinal mass = {mass_l:.3f} m0")
print(f"hbar^2/m0 = {hbar2_over_m0:.5f} eV nm^2")
print(f"distance Gamma-X = {gamma_x:.4f} 1/nm")
print(f"minimum from X, k0 = {k0:.4f} 1/nm")
print(f"slope at X, P = {slope:.5f} eV nm")
print(f"separation, formula = {gap:.4f} eV")
print(f"separation, numerical diagonalization = {gap_num:.4f} eV")
print(f"mass from numerical curvature = {mass_num:.4f} m0")
print(f"height of X above minimum = {x_height:.4f} eV")
print(f"separation for minimum at 14 percent = {separation(0.14):.4f} eV")
print(f"separation for minimum at 16 percent = {separation(0.16):.4f} eV")
print(f"distance giving 0.5 eV = {100 * fraction_for_half_ev:.3f} percent")
print("SHEAR COUPLING")
print(f"coupling delta = {shear:.3f} eV")
print(f"splitting at X = {np.ptp(two_bands(0.0, slope, shear)):.4f} eV")
print(f"moved minimum / k0 = {k_shear / k0:.5f}")
print(f"drop of minimum = {1000 * drop_shear:.3f} meV")
print(f"separation at moved minimum = {gap_shear:.4f} eV")
print("TEMPERATURE")
print(f"temperature = {temperature:.0f} K")
print(f"kT = {1000 * kT:.3f} meV")
print(f"upper-band share, quadrature = {upper_share:.3e}")
print(f"upper-band share, formula = {share_formula:.3e}")
print(f"Boltzmann factor of full separation = {np.exp(-gap / kT):.3e}")
print("EMPIRICAL PSEUDOPOTENTIAL")
for g2, value in form_factor.items():
    print(f"form factor, G^2 = {g2} (2pi/a)^2: {value / rydberg_ev:.2f} Ry")
print(f"plane waves = {len(crystal.waves)}, larger set = {len(larger.waves)}")
print(f"splitting at X = {abs(x_splitting):.1e} eV")
print(f"slope at X, momentum matrix = {slope_matrix / gamma_x:.5f} eV nm")
print(f"slope at X, band difference = {slope_difference / gamma_x:.5f} eV nm")
print(f"continuation error past X = {1000 * continuation_error:.4f} meV")
print(f"minimum from X = {100 * d_min:.2f} percent of Gamma-X")
print(f"longitudinal mass = {mass_pp:.4f} m0")
print(f"separation at minimum = {gap_pp:.4f} eV")
print(f"shift with larger plane-wave set = {1000 * cutoff_shift:.4f} meV")
print(f"two-band formula with these inputs = {gap_from_formula:.4f} eV")
print(f"relative error of formula = {100 * formula_error:.2f} percent")
print(f"transverse coupling at energy kT = {1000 * thermal_coupling:.2f} meV")
print(f"its lowering of lower band off axis = {1000 * thermal_coupling**2 / gap:.3f} meV")
print("all tests passed")
```

Running it gives:

```
TWO-BAND MODEL
lattice constant a = 0.5431 nm
longitudinal mass = 0.916 m0
hbar^2/m0 = 0.07620 eV nm^2
distance Gamma-X = 11.5691 1/nm
minimum from X, k0 = 1.7354 1/nm
slope at X, P = 0.14436 eV nm
separation, formula = 0.5010 eV
separation, numerical diagonalization = 0.5010 eV
mass from numerical curvature = 0.9160 m0
height of X above minimum = 0.1253 eV
separation for minimum at 14 percent = 0.4365 eV
separation for minimum at 16 percent = 0.5701 eV
distance giving 0.5 eV = 14.984 percent
SHEAR COUPLING
coupling delta = 0.050 eV
splitting at X = 0.1000 eV
moved minimum / k0 = 0.97988
drop of minimum = 4.990 meV
separation at moved minimum = 0.5010 eV
TEMPERATURE
temperature = 300 K
kT = 25.852 meV
upper-band share, quadrature = 9.261e-04
upper-band share, formula = 9.261e-04
Boltzmann factor of full separation = 3.828e-09
EMPIRICAL PSEUDOPOTENTIAL
form factor, G^2 = 3 (2pi/a)^2: -0.21 Ry
form factor, G^2 = 8 (2pi/a)^2: 0.04 Ry
form factor, G^2 = 11 (2pi/a)^2: 0.08 Ry
plane waves = 126, larger set = 254
splitting at X = 2.0e-14 eV
slope at X, momentum matrix = 0.15372 eV nm
slope at X, band difference = 0.15372 eV nm
continuation error past X = 0.0013 meV
minimum from X = 14.64 percent of Gamma-X
longitudinal mass = 0.8730 m0
separation at minimum = 0.5271 eV
shift with larger plane-wave set = -0.3737 meV
two-band formula with these inputs = 0.5008 eV
relative error of formula = -5.00 percent
transverse coupling at energy kT = 21.43 meV
its lowering of lower band off axis = 0.916 meV
all tests passed
```
